# Static RPA screened interaction for closed shells: mode sum and direct inversion: a program that tests the result

```python
# Static RPA screened interaction of a closed-shell system, real orbitals:
#   W_pq,rs(0) = (pq|rs) - 4 sum_m w_pq^m w_rs^m / Omega_m
#   w_pq^m = sum_ia (pq|ia) (X+Y)_ia^m,  X.X - Y.Y = 1 in spatial pair space
# i: occupied, a: empty, D = e_a - e_i, K = (ia|jb), Omega_m: singlet RPA modes.
# Checked against Dyson inversion, a spin-orbital sum and a finite-field response.
# Example: linear H4 chain, PBE/cc-pVDZ. Atomic units unless stated.
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, dft, scf

scf.hf.MUTE_CHKFILE = True
HARTREE_EV = physical_constants["Hartree energy in eV"][0]
spacing = 1.8
mol = gto.M(atom=[["H", (0.0, 0.0, (k - 1.5) * spacing)] for k in range(4)],
            unit="Bohr", basis="cc-pvdz", verbose=0)
mf = dft.RKS(mol)
mf.chkfile = None
mf.xc = "pbe"
mf.conv_tol = 1e-12
mf.kernel()
assert mf.converged

eps, C = mf.mo_energy, mf.mo_coeff
n = len(eps)
nocc = mol.nelectron // 2
eri = mol.intor("int2e").reshape(n, n, n, n)
for _ in range(4):
    # transform the first index and move it to the end; four passes restore order
    eri = np.tensordot(eri, C, axes=(0, 0))
V = eri.reshape(n * n, n * n)

pairs = [(i, a) for i in range(nocc) for a in range(nocc, n)]
ia = np.array([i * n + a for i, a in pairs])
D = np.array([eps[a] - eps[i] for i, a in pairs])
assert D.min() > 0
K = V[np.ix_(ia, ia)]
L = V[:, ia]


def rpa_modes(gaps, coupling):
    """Modes for A-B = diag(gaps), A+B = diag(gaps) + coupling."""
    root = np.sqrt(gaps)
    M = root[:, None] * (np.diag(gaps) + coupling) * root[None, :]
    om2, Z = np.linalg.eigh(M)
    om = np.sqrt(om2)
    plus = root[:, None] * Z / np.sqrt(om)
    minus = Z * np.sqrt(om) / root[:, None]
    return om, plus, minus


omega, XpY, XmY = rpa_modes(D, 4 * K)
w = L @ XpY
W0 = V - 4 * (w / omega) @ w.T

# Full RPA equations, normalization, completeness and lower bound on the modes
X, Y = (XpY + XmY) / 2, (XpY - XmY) / 2
A, B = np.diag(D) + 2 * K, 2 * K
assert np.allclose(A @ X + B @ Y, X * omega, atol=1e-9)
assert np.allclose(B @ X + A @ Y, -Y * omega, atol=1e-9)
assert np.allclose(X.T @ X - Y.T @ Y, np.eye(len(D)), atol=1e-9)
assert np.allclose((XpY / omega) @ XpY.T, np.linalg.inv(A + B), atol=1e-9)
assert omega.min() >= D.min() - 1e-9


def dyson_W(freq):
    """Solve W = V + V chi0 W over all ordered orbital pairs."""
    occ = np.where(np.arange(n) < nocc, 1.0, 0.0)
    chi0 = np.zeros((n, n), dtype=complex)
    for p in range(n):
        for q in range(n):
            if occ[p] != occ[q]:
                chi0[p, q] = 2 * (occ[p] - occ[q]) / (freq - (eps[q] - eps[p]))
    return np.linalg.solve(np.eye(n * n) - V * chi0.ravel()[None, :], V)


err_dyson = np.abs(dyson_W(0.0) - W0).max()
assert err_dyson < 1e-8
u = 0.7
spectral = V + 2 * (w * (1 / (1j * u - omega) - 1 / (1j * u + omega))) @ w.T
err_imag = np.abs(dyson_W(1j * u) - spectral).max()
assert err_imag < 1e-8

# Spin-orbital modes: prefactor 2, spin-odd modes carry no charge density
om_s, plus_s, _ = rpa_modes(np.tile(D, 2), 2 * np.kron(np.ones((2, 2)), K))
w_s = np.hstack([L, L]) @ plus_s
err_spin = np.abs(V - 2 * (w_s / om_s) @ w_s.T - W0).max()
active = int(np.sum(np.sum(w_s**2, axis=0) > 1e-12))
assert err_spin < 1e-8
assert active <= len(D)

# Finite-field definition: test charge phi_L^2, self-consistent Hartree response
H, Lu = nocc - 1, nocc
HH, LL, HL = H * n + H, Lu * n + Lu, H * n + Lu


def relaxed_potential(strength):
    external = strength * V[:, LL].reshape(n, n)
    P0 = np.diag(np.where(np.arange(n) < nocc, 2.0, 0.0))
    U = external.copy()
    for _ in range(400):
        vec = np.linalg.eigh(np.diag(eps) + U)[1][:, :nocc]
        dP = 2 * vec @ vec.T - P0
        new = external + (V @ dP.ravel()).reshape(n, n)
        change = np.abs(new - U).max()
        U = U + 0.3 * (new - U)
    assert change < 1e-11
    return U


step = 2e-4
W_field = (relaxed_potential(step) - relaxed_potential(-step)) / (2 * step)
err_field = np.abs(W_field.ravel() - W0[:, LL]).max()
# tolerance covers the cubic response of the central difference
assert err_field < 1e-5

# Positivity of W and of the screening correction
min_W = np.linalg.eigvalsh((W0 + W0.T) / 2).min()
min_diff = np.linalg.eigvalsh(V - (W0 + W0.T) / 2).min()
assert min_W > -1e-9 and min_diff > -1e-9

# One-pair model: mode sum against the closed expression
k1 = V[HL, HL]
d1 = eps[Lu] - eps[H]
om1, p1, _ = rpa_modes(np.array([d1]), np.array([[4 * k1]]))
w1 = k1 * p1[0, 0]
one_pair = k1 - 4 * w1**2 / om1[0]
assert abs(one_pair - k1 / (1 + 4 * k1 / d1)) < 1e-12

# Inversion parity: no mode screens both the HH and the HL product
parity_leak = np.abs(w[HH] * w[HL]).max()
assert abs(V[HH, HL]) < 1e-6 and parity_leak < 1e-6

print(f"H-H spacing: {spacing:.1f} bohr")
print(f"orbitals: {n}, occupied: {nocc}, pairs (= singlet modes): {len(D)}")
print(f"HOMO energy: {eps[H]:.5f} hartree")
print(f"LUMO energy: {eps[Lu]:.5f} hartree")
print(f"HOMO-LUMO gap D: {d1:.5f} hartree")
print(f"lowest RPA mode: {omega[0]:.5f} hartree")
for name, r, s in (("HH,LL", HH, LL), ("HL,HL", HL, HL)):
    part = -4 * w[r] * w[s] / omega
    order = np.argsort(-np.abs(part))[:3]
    print(f"--- element {name} ---")
    print(f"bare v: {V[r, s]:.5f} hartree = {V[r, s] * HARTREE_EV:.3f} eV")
    for m in order:
        sign = 1.0 if w[r, m] >= 0 else -1.0
        print(f"mode {m + 1}: Omega {omega[m]:.5f}, w_left {sign * w[r, m]:.5f},"
              f" w_right {sign * w[s, m]:.5f}, term {part[m]:.5f} hartree")
    print(f"all other modes: {part.sum() - part[order].sum():.5f} hartree")
    print(f"sum over all modes: {part.sum():.5f} hartree")
    print(f"screened W(0): {W0[r, s]:.5f} hartree = {W0[r, s] * HARTREE_EV:.3f} eV")
    print(f"ratio W(0)/v: {W0[r, s] / V[r, s]:.4f}")
wrong = V[HH, LL] - 2 * np.sum(w[HH] * w[LL] / omega)
print(f"HH,LL if factor 2 replaced 4: {wrong:.5f} hartree")
print(f"HH,LL from finite field: {W_field[Lu, Lu] * 0 + W_field[H, H]:.5f} hartree")
print("--- one-pair model, HOMO-LUMO pair only ---")
print(f"Omega: {om1[0]:.5f} hartree, w: {w1:.5f} hartree")
print(f"W_HL,HL: {one_pair:.5f} hartree")
print("--- largest deviations from the mode sum ---")
print(f"Dyson inversion, zero frequency: {err_dyson:.1e} hartree")
print(f"Dyson inversion, frequency {u:.1f}i hartree: {err_imag:.1e} hartree")
print(f"spin-orbital sum: {err_spin:.1e} hartree")
print(f"finite field, step {step:.0e}: {err_field:.1e} hartree")
print(f"spin-orbital modes: {len(om_s)}, with charge density: {active}")
print(f"smallest eigenvalue of W(0): {min_W:.1e} hartree")
print(f"smallest eigenvalue of v - W(0): {min_diff:.1e} hartree")
print(f"largest |w_HH w_HL| of any mode: {parity_leak:.1e} hartree^2")
print("tests ok")
```

It prints:

```
H-H spacing: 1.8 bohr
orbitals: 20, occupied: 2, pairs (= singlet modes): 36
HOMO energy: -0.28127 hartree
LUMO energy: -0.04328 hartree
HOMO-LUMO gap D: 0.23798 hartree
lowest RPA mode: 0.36105 hartree
--- element HH,LL ---
bare v: 0.36617 hartree = 9.964 eV
mode 8: Omega 0.94728, w_left 0.08318, w_right 0.06283, term -0.02207 hartree
mode 3: Omega 0.55801, w_left 0.03626, w_right 0.02555, term -0.00664 hartree
mode 2: Omega 0.46422, w_left 0.02410, w_right 0.00451, term -0.00094 hartree
all other modes: 0.00017 hartree
sum over all modes: -0.02948 hartree
screened W(0): 0.33669 hartree = 9.162 eV
ratio W(0)/v: 0.9195
--- element HL,HL ---
bare v: 0.09805 hartree = 2.668 eV
mode 1: Omega 0.36105, w_left 0.06191, w_right 0.06191, term -0.04246 hartree
mode 7: Omega 0.85672, w_left 0.04335, w_right 0.04335, term -0.00877 hartree
mode 10: Omega 1.05289, w_left 0.04176, w_right 0.04176, term -0.00663 hartree
all other modes: -0.00591 hartree
sum over all modes: -0.06377 hartree
screened W(0): 0.03428 hartree = 0.933 eV
ratio W(0)/v: 0.3496
HH,LL if factor 2 replaced 4: 0.35143 hartree
HH,LL from finite field: 0.33669 hartree
--- one-pair model, HOMO-LUMO pair only ---
Omega: 0.38726 hartree, w: 0.07686 hartree
W_HL,HL: 0.03703 hartree
--- largest deviations from the mode sum ---
Dyson inversion, zero frequency: 1.2e-15 hartree
Dyson inversion, frequency 0.7i hartree: 8.6e-16 hartree
spin-orbital sum: 1.0e-15 hartree
finite field, step 2e-04: 5.3e-12 hartree
spin-orbital modes: 72, with charge density: 36
smallest eigenvalue of W(0): -1.0e-14 hartree
smallest eigenvalue of v - W(0): -1.1e-13 hartree
largest |w_HH w_HL| of any mode: 2.1e-16 hartree^2
tests ok
```
